**MS- and XMS-CASPT2 effective Hamiltonians at a conical intersection of a four-electron, five-orbital model**

The program builds $H_{\rm eff}=PHP+\tfrac12(W+W^T)$ with $W_{ts}=\langle t|H|s^{(1)}\rangle$ and $X_s(F-e_s)|s^{(1)}\rangle=-X_sH|s\rangle$, where $P$ spans the two lowest CAS(2,2) singlets, $F$ is a state-specific or equal-weight averaged Fock operator, and $X_s$ is the contracted first-order space of one state (SS) or of both (MR); $x$ and $y$ are model coordinates in hartree. It asserts that the spectrum of $H$ and the Fock matrix agree with pyscf, that the MS columns and the symmetrized XMS-MR matrix equal the $\lambda^2$ coefficients of exact Bloch and des Cloizeaux Hamiltonians of $H_0+\lambda V$, and that the rotated XMS-MR solution satisfies the Sylvester equation and the asymmetry identity. It further asserts the $\delta^3$ scaling of the remainder of the trace formula for omitted off-diagonal Fock elements, invariance of XMS and RMS under rotation of degenerate references, and loss of invariance for MS, for the unrotated averaged Fock variant and for unequal weights. Around the CAS intersection at $x_c=0.361833$ the MS energies have a direction-dependent limit with a jump of $3.22\times10^{-3}\,E_h$ ($0.088$ eV), while the XMS spread scales as $r$, the Taylor remainder of the XMS matrix as $r^2$, and the displaced intersection at $x=0.35743$ has the predicted cone. At one degeneracy of $P\bar FP$, $x_f=0.129694$, XMS-SS varies by $3.7\times10^{-5}\,E_h$ on a circle of radius $10^{-9}$ and XMS-MR by $1.7\times10^{-9}\,E_h$. Full CI energies at $x_c$ are printed for comparison and are not part of any assertion.

## Numerical verification

```python
# MS- and XMS-CASPT2 effective Hamiltonians in a 4-electron, 5-orbital model (hartree).
# Orbitals: i inactive; a,b active; v,w virtual. (pq|rs)=sum_L B^L_pq B^L_rs.
# Coordinates: h_aa=-1.8-x/2, h_bb=-1.2+x/2, h_ab=y. P = two lowest CAS(2,2) singlets.
# F=sum f_pq E_pq, f=h+J-K/2 from a state or averaged density. Q = outside CAS.
# First order: Q_s(F-e_s)|s1>=-Q_s H|s>; W_ts=<t|H|s1>; Heff=PHP+(W+W^T)/2.
# MS: state Fock, CAS eigenstates. XMS: equal-weight Fock, references diagonalise PFP.
# SS: Q_s spanned by E_pq E_rs|s>; MR: union over s.
# Tested: W against lambda expansions of exact effective Hamiltonians; Sylvester form;
# XMS invariant and smooth at the CAS intersection, MS not; XMS-SS jumps at the
# degeneracy x_f of PFP.
import numpy as np
from itertools import combinations
from scipy.linalg import eigh, solve_sylvester
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import fci, scf, ao2mo
EV = physical_constants['Hartree energy in eV'][0]
n = 5
def sym(diag, off):
    m = np.diag(np.array(diag, float))
    for (p, q), val in off.items():
        m[p, q] = m[q, p] = val
    return m
B = np.array([sym([.8, .7, .6, .6, .5], {(0, 1): .1, (0, 3): .1, (1, 3): .1, (2, 4): .1}),
              sym([.2, .5, -.4, .1, -.1], {(0, 1): .1, (0, 3): .2, (1, 3): .1, (2, 4): .1}),
              sym([0]*5, {(1, 2): .25, (0, 2): .1, (0, 4): .2, (1, 4): .1, (2, 3): .1, (3, 4): .1})])
eri = np.einsum('Lpq,Lrs->pqrs', B, B)
def hcore(x, y):
    return sym([-2.8, -1.8-x/2, -1.2+x/2, -.8, -.2],
               {(0, 1): -.1, (0, 3): -.3, (1, 3): -.2, (2, 4): -.2, (1, 2): y})
strs = [(1 << p) | (1 << q) for p, q in combinations(range(n), 2)]
ns = len(strs); e1 = np.zeros((n, n, ns, ns))
for J, s in enumerate(strs):
    for q in range(n):
        if s >> q & 1:
            t = s ^ (1 << q); sq = bin(t & ((1 << q)-1)).count('1')
            for p in range(n):
                if not t >> p & 1:
                    sp = bin(t & ((1 << p)-1)).count('1')
                    e1[p, q, strs.index(t | (1 << p)), J] = (-1)**(sq+sp)
I1 = np.eye(ns)
Ef = np.array([[np.kron(e1[p, q], I1)+np.kron(I1, e1[p, q]) for q in range(n)] for p in range(n)])
onebody = lambda m, Eop: np.einsum('pq,pqij->ij', m, Eop)
H2f = sum(.5*(onebody(b, Ef)@onebody(b, Ef)-onebody(b@b, Ef)) for b in B)
ref_mat = fci.direct_spin1.pspace(hcore(.3, .05), eri, n, (2, 2), np=400)[1]
assert np.allclose(eigh(ref_mat)[0], eigh(onebody(hcore(.3, .05), Ef)+H2f)[0], atol=1e-10)
S2 = .5*((4*(n+2)-8)*np.eye(ns*ns)-np.einsum('pqij,qpjk->ik', Ef, Ef))
w, c = eigh(S2); S = c[:, abs(w) < 1e-8]; nd = S.shape[1]
assert nd == 50
E = S.T@Ef@S; H2 = S.T@H2f@S; El = E.reshape(n*n, nd, nd)
ia, ib = strs.index(0b011), strs.index(0b101)
cas = np.zeros((ns*ns, 3)); cas[ia*ns+ia, 0] = cas[ib*ns+ib, 1] = 1
cas[ia*ns+ib, 2] = cas[ib*ns+ia, 2] = 2**-.5
cas = S.T@cas
assert np.allclose(cas.T@cas, np.eye(3), atol=1e-12)
Pc = cas@cas.T; Q = np.eye(nd)-Pc
ham = lambda x, y: onebody(hcore(x, y), E)+H2
def refs(x, y):
    return cas@eigh(cas.T@ham(x, y)@cas)[1][:, :2]
def parity_refs(x):            # y=0: lowest even state, then the odd state
    ev = cas[:, :2]
    return np.column_stack([ev@eigh(ev.T@ham(x, 0)@ev)[1][:, 0], cas[:, 2]])
dens = lambda v: np.einsum('i,pqij,j->pq', v, E, v)
fmat = lambda h, D: h+np.einsum('pqrs,rs->pq', eri, D)-.5*np.einsum('prqs,rs->pq', eri, D)
def favg(x, y, R, wt=(.5, .5)):
    return onebody(fmat(hcore(x, y), wt[0]*dens(R[:, 0])+wt[1]*dens(R[:, 1])), E)
def fois(R):
    t2 = El[:, None]@(El@R)[None]
    u, sv, _ = np.linalg.svd(Q@np.moveaxis(t2, 2, 0).reshape(nd, -1), full_matrices=False)
    return u[:, sv > 1e-8*sv[0]]
def pt2(x, y, R, rotate, fock, space, wt=(.5, .5)):
    H = ham(x, y); Fa = favg(x, y, R, wt)
    if rotate:
        R = R@eigh(R.T@Fa@R)[1]
    T = np.zeros((nd, 2)); X = fois(R) if space == 'MR' else None
    for s in range(2):
        v = R[:, s]
        F = Fa if fock == 'avg' else onebody(fmat(hcore(x, y), dens(v)), E)
        Xs = X if space == 'MR' else fois(R[:, [s]])
        A = Xs.T@F@Xs-(v@F@v)*np.eye(Xs.shape[1])
        assert eigh(A, eigvals_only=True)[0] > .2          # no intruder
        T[:, s] = -Xs@np.linalg.solve(A, Xs.T@H@v)
    W = R.T@H@T
    return R.T@H@R+.5*(W+W.T), R, W, T
M = {'MS': (False, 'state', 'SS'), 'diagSA-MR': (False, 'avg', 'MR'), 'RMS': (True, 'state', 'SS'),
     'XMS-SS': (True, 'avg', 'SS'), 'XMS-MR': (True, 'avg', 'MR')}
en = lambda x, y, R, m, **k: eigh(pt2(x, y, R, *M[m], **k)[0])[0]
rot = lambda p: np.array([[np.cos(p), -np.sin(p)], [np.sin(p), np.cos(p)]])
def polar(C):
    u, _, vt = np.linalg.svd(C); return u@vt
def diab(x, y, R0, m):         # Heff in the smooth basis obtained by projecting R0 on P
    R = refs(x, y); He, Rr, _, _ = pt2(x, y, R, *M[m]); U = Rr.T@R@polar(R.T@R0)
    return U.T@He@U
root = lambda g, lo, hi: brentq(g, lo, hi, xtol=1e-15, rtol=1e-15)
dd = lambda A: A[0, 0]-A[1, 1]
xc = root(lambda x: dd(parity_refs(x).T@ham(x, 0)@parity_refs(x)), .2, .6)
xf = root(lambda x: dd(parity_refs(x).T@favg(x, 0, parity_refs(x))@parity_refs(x)), .05, .3)
R0 = parity_refs(xc); H0c = ham(xc, 0); F0 = favg(xc, 0, R0)
Dav = .5*(dens(R0[:, 0])+dens(R0[:, 1]))
vj, vk = scf.hf.dot_eri_dm(ao2mo.restore(8, eri, n), Dav, hermi=1)
assert np.allclose(fmat(hcore(xc, 0), Dav), hcore(xc, 0)+vj-.5*vk, atol=1e-12)
f8 = lambda a: ' '.join('%.8f' % z for z in np.ravel(a))
iu = np.triu_indices(n)
print('upper triangles row by row, order i a b v w')
print('h(x=0,y=0) [Eh]:', ' '.join('%g' % z for z in hcore(0, 0)[iu]))
for L in range(3):
    print('B%d [Eh^1/2]:' % (L+1), ' '.join('%g' % z for z in B[L][iu]))
print('Jaa Jbb Jab Kab [Eh]:', '%g %g %g %g' % (eri[1, 1, 1, 1], eri[2, 2, 2, 2], eri[1, 1, 2, 2], eri[1, 2, 1, 2]))
print('CAS intersection x_c [Eh]: %.8f (y=0)' % xc)
print('CAS singlet energies at x_c [Eh]:', f8(eigh(cas.T@H0c@cas)[0]))
print('even state coefficients (aa,bb):', f8(cas[:, :2].T@R0[:, 0]))
print('averaged Fock diagonal i a b v w [Eh]:', ' '.join('%.5f' % z for z in np.diag(fmat(hcore(xc, 0), Dav))))
print('PFP diagonal (even,odd) [Eh]:', f8(np.diag(R0.T@F0@R0)))
X0 = fois(R0)
print('dimensions singlet, SS even, SS odd, MR:', nd, fois(R0[:, [0]]).shape[1], fois(R0[:, [1]]).shape[1], X0.shape[1])
print('lowest eigenvalue of QFQ (MR) [Eh]: %.8f' % eigh(X0.T@F0@X0)[0][0])

# exact effective Hamiltonians of H0+lam*V, second-order coefficient
def second_order(H0, V, R, hermitian):
    def eff(l):
        w, c = eigh(H0+l*V); idx = np.argsort(((R.T@c)**2).sum(0))[-2:]; C = R.T@c[:, idx]
        if hermitian:
            C = polar(C)
        return C@np.diag(w[idx])@np.linalg.inv(C)
    g = lambda l: (eff(l)+eff(-l)-2*R.T@H0@R)/(2*l*l)
    return (4*g(.01)-g(.02))/3
blocks = lambda F, R, X: sum(p@F@p for p in (Pc-R@R.T, X@X.T, Q-X@X.T))
xg, yg = xc+.02, .02
Rg = refs(xg, yg); Hg = ham(xg, yg); Wms = pt2(xg, yg, Rg, *M['MS'])[2]; err_ms = 0
for s in range(2):
    Xs = fois(Rg[:, [s]]); Fs = onebody(fmat(hcore(xg, yg), dens(Rg[:, s])), E)
    assert np.linalg.norm((Q-Xs@Xs.T)@Hg@Rg[:, s]) < 1e-11
    H0 = Rg@np.diag(np.diag(Rg.T@Fs@Rg))@Rg.T+blocks(Fs, Rg, Xs)
    err_ms = max(err_ms, abs(second_order(H0, Hg-H0, Rg, False)[:, s]-Wms[:, s]).max())
assert err_ms < 1e-7
Fg = favg(xg, yg, Rg); Xg = fois(Rg); fP = Rg.T@Fg@Rg; Pg = Rg@Rg.T
_, Rt, Wt, Tt = pt2(xg, yg, Rg, *M['XMS-MR']); U = Rg.T@Rt
H0 = Pg@Fg@Pg+blocks(Fg, Rg, Xg)
err_x = abs(second_order(H0, Hg-H0, Rg, True)-U@(.5*(Wt+Wt.T))@U.T).max()
assert err_x < 1e-7 and abs(fP[0, 1]) > 1e-2
FQ = Xg.T@Fg@Xg; Om = Xg.T@Tt@U.T
assert np.allclose(Om, solve_sylvester(FQ, -fP, -Xg.T@Hg@Rg), atol=1e-12)
Td = Xg.T@pt2(xg, yg, Rg, *M['diagSA-MR'])[3]
for s in range(2):
    extra = np.linalg.solve(FQ-fP[s, s]*np.eye(len(FQ)), Om[:, 1-s]*fP[1-s, s])
    assert np.allclose(Om[:, s]-Td[:, s], extra, atol=1e-12) and np.linalg.norm(extra) > 1e-4
et = np.diag(Rt.T@Fg@Rt); asym = Wt[1, 0]-Wt[0, 1]
assert abs(asym-(et[1]-et[0])*(Tt[:, 1]@Tt[:, 0])) < 1e-13 and abs(asym) > 1e-9
print('test point x,y [Eh]: %.8f %.2f' % (xg, yg))
print(' MS W11 W12 W21 W22 [Eh]:', f8(Wms))
print(' PFP in CAS eigenbasis f11 |f12| f22 [Eh]:', f8([fP[0, 0], abs(fP[0, 1]), fP[1, 1]]))
print(' XMS-MR W11 W12 W21 W22 (rotated basis) [Eh]:', f8(Wt))
print(' deviation from lambda expansion MS, XMS [Eh]: %.1e %.1e' % (err_ms, err_x))

# trace defect from dropping off-diagonal Fock elements, splitting scaled by sc
eP, UP = eigh(R0.T@F0@R0); Rx = R0@UP; eb = eP.mean(); dl = (eP[1]-eP[0])/2
FQ0 = X0.T@F0@X0; V0 = X0.T@H0c@Rx; Iq = np.eye(len(FQ0))
G = lambda z: -V0.T@np.linalg.solve(FQ0-z*Iq, V0)
inv = np.linalg.inv(FQ0-eb*Iq); G1 = -V0.T@inv@inv@V0; G2 = -V0.T@inv@inv@inv@V0
def defect(sc, p):
    d = sc*dl; Up = rot(p); fp = Up.T@np.diag([eb-d, eb+d])@Up
    exact = sum((Up.T@G(fp[s, s])@Up)[s, s] for s in range(2))-G(eb-d)[0, 0]-G(eb+d)[1, 1]
    s2, c2 = np.sin(2*p), np.cos(2*p)
    return exact, -d*s2*(s2*(G1[1, 1]-G1[0, 0])+2*c2*G1[0, 1])-d*d*s2*s2*np.trace(G2)
ratio3 = np.subtract(*defect(.05, .5))/np.subtract(*defect(.025, .5))
assert 6 < ratio3 < 10
assert abs(defect(1, .5)[0]-(en(xc, 0, Rx@rot(.5), 'diagSA-MR').sum()-en(xc, 0, R0, 'XMS-MR').sum())) < 1e-11
print('delta [Eh]: %.8f ; G1,22-G1,11 [1]: %.8f ; tr G2 [1/Eh]: %.8f' % (dl, G1[1, 1]-G1[0, 0], np.trace(G2)))
print('trace defect phi=pi/4 exact, formula [Eh]: %.6e %.6e' % defect(1, np.pi/4))
print('remainder ratio on halving delta: %.3f' % ratio3)

# rotations of the degenerate references at the CAS intersection
spread = lambda L: np.ptp(np.array(L), axis=0).max()
phis = np.linspace(0, np.pi/2, 9)
for m in M:
    sp = spread([en(xc, 0, R0@rot(p), m) for p in phis])
    assert (sp < 1e-10) if M[m][0] else (sp > 1e-6)
    print('rotation spread %-9s [Eh]: %.3e (%.3e eV)' % (m, sp, sp*EV))
sp = spread([en(xc, 0, R0@rot(p), 'XMS-MR', wt=(.7, .3)) for p in phis])
assert sp > 1e-6
print('rotation spread XMS-MR weights 0.7/0.3 [Eh]: %.3e' % sp)

# directional limits and smoothness around the CAS intersection
dHx, dHy = R0.T@(.5*(E[2, 2]-E[1, 1]))@R0, R0.T@(E[1, 2]+E[2, 1])@R0
print('CAS branching: d(E_even-E_odd)/dx %.8f ; |<even|dH/dy|odd>| %.8f' % (dd(dHx), abs(dHy[0, 1])))
ths = np.linspace(0, 2*np.pi, 12, endpoint=False)
def circle(x0, r, m):
    return [en(x0+r*np.cos(t), r*np.sin(t), refs(x0+r*np.cos(t), r*np.sin(t)), m) for t in ths]
ms7 = circle(xc, 1e-7, 'MS')
for t, e in zip(ths, ms7):
    assert abs(e-en(xc, 0, R0@eigh(np.cos(t)*dHx+np.sin(t)*dHy)[1], 'MS')).max() < 1e-6
for k in range(4):
    u = eigh(np.cos(ths[k])*dHx+np.sin(ths[k])*dHy)[1][:, 0]
    print('theta %2.0f deg, phi %5.2f deg: MS E1 E2 at r=1e-7 [Eh]: %s'
          % (np.degrees(ths[k]), np.degrees(np.arctan2(abs(u[1]), abs(u[0]))), f8(ms7[k])))
sp = {m: [spread(circle(xc, r, m)) for r in (1e-4, 1e-5, 1e-6)] for m in ('MS', 'XMS-SS', 'XMS-MR')}
for m in sp:
    print('circle spread %-6s r=1e-4,1e-5,1e-6 [Eh]: %.3e %.3e %.3e' % (m, *sp[m]))
assert spread(ms7) > 1e-5 and abs(sp['MS'][2]-spread(ms7)) < 3e-6
print('MS jump at the intersection: %.3e Eh = %.4f eV' % (spread(ms7), spread(ms7)*EV))
def grads(x0, Rr, m, h=1e-4):
    return ((diab(x0+h, 0, Rr, m)-diab(x0-h, 0, Rr, m))/(2*h), (diab(x0, h, Rr, m)-diab(x0, -h, Rr, m))/(2*h))
for m in ('XMS-SS', 'XMS-MR'):
    assert 9.5 < sp[m][0]/sp[m][1] < 10.5 and 9.5 < sp[m][1]/sp[m][2] < 10.5
    D0 = diab(xc, 0, R0, m); gx, gy = grads(xc, R0, m)
    rem = [max(abs(diab(xc+r*np.cos(t), r*np.sin(t), R0, m)-D0-r*(np.cos(t)*gx+np.sin(t)*gy)).max()
               for t in ths) for r in (2e-3, 2e-4)]
    assert 90 < rem[0]/rem[1] < 110
    print('%s Heff even,odd at x_c [Eh]: %s' % (m, f8(np.diag(D0))))
    print('%s Taylor remainder r=2e-3,2e-4 [Eh]: %.3e %.3e' % (m, *rem))
    xx = root(lambda x: dd(diab(x, 0, parity_refs(x), m)), .2, .6)
    gx, gy = grads(xx, parity_refs(xx), m)
    for t, e in zip(ths, circle(xx, 1e-5, m)):
        Mt = np.cos(t)*gx+np.sin(t)*gy
        assert abs((e[1]-e[0])/(1e-5*np.hypot(dd(Mt), 2*Mt[0, 1]))-1) < 1e-3
    print('%s intersection x [Eh]: %.8f ; cone slopes x,y: %.6f %.6f' % (m, xx, abs(dd(gx)), 2*abs(gy[0, 1])))
exm = en(xc, 0, R0, 'XMS-MR')
print('XMS-MR gap at x_c: %.8f Eh = %.4f eV' % (exm[1]-exm[0], (exm[1]-exm[0])*EV))
print('FCI lowest two singlets at x_c [Eh]:', f8(eigh(H0c)[0][:2]))

# degeneracy of PFP
sf = {m: spread(circle(xf, 1e-9, m)) for m in ('XMS-SS', 'XMS-MR')}
assert sf['XMS-MR'] < 1e-8 and sf['XMS-SS'] > 1e-7
print('Fock degeneracy x_f [Eh]: %.8f' % xf)
print('CAS singlet energies at x_f [Eh]:', f8(eigh(cas.T@ham(xf, 0)@cas)[0]))
print('circle spread at x_f, r=1e-9, XMS-SS, XMS-MR [Eh]: %.3e %.3e' % (sf['XMS-SS'], sf['XMS-MR']))
print('hartree in eV: %.6f' % EV)
print('checks complete')
```

Running it gives:

```
upper triangles row by row, order i a b v w
h(x=0,y=0) [Eh]: -2.8 -0.1 0 -0.3 0 -1.8 0 -0.2 0 -1.2 0 -0.2 -0.8 0 -0.2
B1 [Eh^1/2]: 0.8 0.1 0 0.1 0 0.7 0 0.1 0 0.6 0 0.1 0.6 0 0.5
B2 [Eh^1/2]: 0.2 0.1 0 0.2 0 0.5 0 0.1 0 -0.4 0 0.1 0.1 0 -0.1
B3 [Eh^1/2]: 0 0 0.1 0 0.2 0 0.25 0 0.1 0 0.1 0 0 0.1 0
Jaa Jbb Jab Kab [Eh]: 0.74 0.52 0.22 0.0625
CAS intersection x_c [Eh]: 0.36183329 (y=0)
CAS singlet energies at x_c [Eh]: -5.54750000 -5.54750000 -4.85250000
even state coefficients (aa,bb): -0.99591489 0.09029693
averaged Fock diagonal i a b v w [Eh]: -0.94958 -0.03302 0.18462 0.99632 1.12779
PFP diagonal (even,odd) [Eh]: -1.96164815 -1.74755519
dimensions singlet, SS even, SS odd, MR: 50 33 33 36
lowest eigenvalue of QFQ (MR) [Eh]: -0.95493790
test point x,y [Eh]: 0.38183329 0.02
 MS W11 W12 W21 W22 [Eh]: -0.04246983 -0.00611757 -0.00481847 -0.04134864
 PFP in CAS eigenbasis f11 |f12| f22 [Eh]: -1.93141064 0.09972568 -1.80045657
 XMS-MR W11 W12 W21 W22 (rotated basis) [Eh]: -0.04409783 -0.00113762 -0.00100896 -0.04082999
 deviation from lambda expansion MS, XMS [Eh]: 5.9e-12 1.5e-11
delta [Eh]: 0.10704648 ; G1,22-G1,11 [1]: 0.00727333 ; tr G2 [1/Eh]: -0.06235537
trace defect phi=pi/4 exact, formula [Eh]: -6.456033e-05 -6.405717e-05
remainder ratio on halving delta: 7.806
rotation spread MS        [Eh]: 3.219e-03 (8.760e-02 eV)
rotation spread diagSA-MR [Eh]: 3.703e-03 (1.008e-01 eV)
rotation spread RMS       [Eh]: 3.553e-15 (9.667e-14 eV)
rotation spread XMS-SS    [Eh]: 3.553e-15 (9.667e-14 eV)
rotation spread XMS-MR    [Eh]: 2.665e-15 (7.251e-14 eV)
rotation spread XMS-MR weights 0.7/0.3 [Eh]: 1.413e-03
CAS branching: d(E_even-E_odd)/dx -0.98369293 ; |<even|dH/dy|odd>| 1.28073720
theta  0 deg, phi  0.00 deg: MS E1 E2 at r=1e-7 [Eh]: -5.59407290 -5.58663843
theta 30 deg, phi 28.18 deg: MS E1 E2 at r=1e-7 [Eh]: -5.59488617 -5.58422794
theta 60 deg, phi 38.75 deg: MS E1 E2 at r=1e-7 [Eh]: -5.59498225 -5.58353612
theta 90 deg, phi 45.00 deg: MS E1 E2 at r=1e-7 [Eh]: -5.59499231 -5.58341904
circle spread MS     r=1e-4,1e-5,1e-6 [Eh]: 3.222e-03 3.220e-03 3.219e-03
circle spread XMS-SS r=1e-4,1e-5,1e-6 [Eh]: 1.949e-04 1.949e-05 1.949e-06
circle spread XMS-MR r=1e-4,1e-5,1e-6 [Eh]: 1.949e-04 1.949e-05 1.949e-06
MS jump at the intersection: 3.219e-03 Eh = 0.0876 eV
XMS-SS Heff even,odd at x_c [Eh]: -5.59197756 -5.58776212
XMS-SS Taylor remainder r=2e-3,2e-4 [Eh]: 1.368e-05 1.368e-07
XMS-SS intersection x [Eh]: 0.35742962 ; cone slopes x,y: 0.957105 2.492463
XMS-MR Heff even,odd at x_c [Eh]: -5.59197815 -5.58776214
XMS-MR Taylor remainder r=2e-3,2e-4 [Eh]: 1.371e-05 1.371e-07
XMS-MR intersection x [Eh]: 0.35742903 ; cone slopes x,y: 0.957105 2.493595
XMS-MR gap at x_c: 0.00421601 Eh = 0.1147 eV
FCI lowest two singlets at x_c [Eh]: -5.60998238 -5.59660232
Fock degeneracy x_f [Eh]: 0.12969418
CAS singlet energies at x_f [Eh]: -5.54750000 -5.32625000 -5.07375000
circle spread at x_f, r=1e-9, XMS-SS, XMS-MR [Eh]: 3.706e-05 1.740e-09
hartree in eV: 27.211386
checks complete
```
